# Effective density of states for the three conduction valleys of 4H-SiC: a numerical check

```python
"""Effective density of states of a conduction band with three ellipsoidal valleys.

Result under test:
    N_c = 2 * g_v * (m_d * k_B * T / (2 pi hbar^2))**1.5,  m_d = (m1 m2 m3)**(1/3)
g_v : number of equivalent valleys (M points of a hexagonal zone, 4H-SiC)
m1, m2, m3 : principal effective masses of one valley, in free-electron masses
m_d : density-of-states mass of one valley;  T : temperature
N_c is defined by n = N_c * exp(-(E_c - E_F)/(k_B T)) for n much below N_c.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

masses = np.array([0.58, 0.31, 0.33])
valleys = 3
temperature = 300.0

kB_eV = const.k / const.e
# hbar^2 / (2 m_e) in eV nm^2
h2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
PER_NM3_TO_PER_CM3 = 1e21
m_d = np.prod(masses) ** (1 / 3)


def density_formula(T, mass, n_valleys):
    """Closed form for N_c in cm^-3, evaluated in SI units."""
    x = mass * const.m_e * const.k * T / (2 * np.pi * const.hbar**2)
    return 2 * n_valleys * x**1.5 * 1e-6


def box_energies(length, n_max):
    """Energies (eV) of one valley's plane waves in a periodic cube (nm)."""
    k2 = (2 * np.pi / length * np.arange(-n_max, n_max + 1)) ** 2
    return h2m * (k2[:, None, None] / masses[0]
                  + k2[None, :, None] / masses[1]
                  + k2[None, None, :] / masses[2])


# --- Test: count of states below an energy in one valley ---
count_energy, count_length = 0.1, 200.0
counted = 2 * np.count_nonzero(box_energies(count_length, 45) < count_energy)
counted_density = counted / count_length**3 * PER_NM3_TO_PER_CM3
formula_count = ((m_d * count_energy / h2m) ** 1.5 / (3 * np.pi**2)
                 * PER_NM3_TO_PER_CM3)
# the finite box leaves a surface error well below one percent
assert abs(counted_density / formula_count - 1) < 5e-3

# --- Test: Boltzmann sum over discrete states against the closed form ---
sum_length = 20.0
levels = box_energies(sum_length, 22)
box_sum = {}
for T in (300.0, 600.0):
    total = 2 * valleys * np.exp(-levels / (kB_eV * T)).sum()
    box_sum[T] = total / sum_length**3 * PER_NM3_TO_PER_CM3
    assert abs(box_sum[T] / density_formula(T, m_d, valleys) - 1) < 1e-6

# --- Test: valley number from a periodic hexagonal band with minima at M ---
a_lat, c_lat, T_low = 0.3, 1.0, 30.0      # nm, nm, K: round model values
a1 = a_lat * np.array([1.0, 0.0])
a2 = a_lat * np.array([-0.5, np.sqrt(3) / 2])
a3 = -(a1 + a2)
near = [a1, a2, a3]
far = [a2 - a3, a3 - a1, a1 - a2]
stiff_y = h2m / (masses[0] * a_lat**2)    # along Gamma-M
stiff_x = h2m / (masses[1] * a_lat**2)    # along M-K
amp_far = (stiff_x - stiff_y) / 3
amp_near = (stiff_y + 0.75 * amp_far) / 3
amp_z = 2 * h2m / (masses[2] * c_lat**2)


def plane_band(kx, ky):
    """In-plane part of the model band (eV), zero at the M points."""
    g = sum(np.cos(2 * (kx * r[0] + ky * r[1])) for r in near)
    h = sum(np.cos(kx * r[0] + ky * r[1]) for r in far)
    return amp_near * (3 - g) + amp_far * (h + 1)


def axis_band(kz):
    """Part of the model band along the hexagonal axis (eV)."""
    return amp_z * (1 - np.cos(kz * c_lat))


M_y = 2 * np.pi / (np.sqrt(3) * a_lat)
dk = 1e-2
curv_y = (plane_band(0, M_y + dk) + plane_band(0, M_y - dk)
          - 2 * plane_band(0, M_y)) / dk**2
curv_x = (plane_band(dk, M_y) + plane_band(-dk, M_y)
          - 2 * plane_band(0, M_y)) / dk**2
curv_z = (axis_band(dk) + axis_band(-dk) - 2 * axis_band(0)) / dk**2
band_masses = 2 * h2m / np.array([curv_y, curv_x, curv_z])
assert np.allclose(band_masses, masses, rtol=1e-4)

n_grid = 600
frac = np.arange(n_grid) / n_grid
recip = 2 * np.pi * np.linalg.inv(np.array([a1, a2])).T
u, v = np.meshgrid(frac, frac, indexing="ij")
E_plane = plane_band(u * recip[0, 0] + v * recip[1, 0],
                     u * recip[0, 1] + v * recip[1, 1])
assert E_plane.min() > -1e-9              # M is the global minimum
E_axis = axis_band(2 * np.pi * frac / c_lat)
cell_volume = np.sqrt(3) / 2 * a_lat**2 * c_lat
zone_density = (2 / cell_volume * np.exp(-E_plane / (kB_eV * T_low)).mean()
                * np.exp(-E_axis / (kB_eV * T_low)).mean()
                * PER_NM3_TO_PER_CM3)
valley_number = zone_density / density_formula(T_low, m_d, 1)
# cosine bands are not exactly parabolic: deviation of order kT / bandwidth
assert abs(valley_number / valleys - 1) < 1e-2

# --- Test: Fermi-Dirac statistics against the Boltzmann form ---
kT = kB_eV * temperature
N_c = density_formula(temperature, m_d, valleys)


def fermi_density(depth):
    """Electron density (cm^-3) for E_c - E_F = depth (eV), by quadrature."""
    dos_factor = valleys / (2 * np.pi**2) * (m_d / h2m) ** 1.5

    def integrand(t):                     # energy above E_c is kT * t^2
        return 2 * t * t / (np.exp(t * t + depth / kT) + 1)

    integral = quad(integrand, 0, 8, epsabs=0, epsrel=1e-11, limit=200)[0]
    return dos_factor * kT**1.5 * integral * PER_NM3_TO_PER_CM3


fermi_rows = []
for n_boltzmann in (1e16, 1e18):
    z = n_boltzmann / N_c
    depth = kT * np.log(1 / z)
    n_fermi = fermi_density(depth)
    deviation = n_fermi / n_boltzmann - 1
    first_order = -z / 2**1.5
    # the next term of the alternating series is z^2 / 3^1.5
    assert abs(deviation - first_order) < 0.2 * z**2
    fermi_rows.append((n_boltzmann, depth, n_fermi, deviation, first_order))

# --- The claim of the exercise ---
assert abs(box_sum[300.0] - 1.8e19) < 0.05e19

wrong_mean = density_formula(temperature, masses.mean(), valleys)
wrong_six = density_formula(temperature, m_d, 6)
assert wrong_mean > N_c

print("masses m1, m2, m3 (m_e):", *masses)
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"product of masses (m_e^3): {np.prod(masses):.6f}")
print(f"square root of product (m_e^1.5): {np.sqrt(np.prod(masses)):.5f}")
print(f"one-valley mass m_d: {m_d:.4f} m_e")
print(f"mass with valleys absorbed: {valleys**(2/3) * m_d:.4f} m_e")
print(f"N_c for one valley of mass m_e: "
      f"{density_formula(temperature, 1.0, 1):.4e} cm^-3")
print(f"N_c for one valley of mass m_d: "
      f"{density_formula(temperature, m_d, 1):.4e} cm^-3")
print(f"N_c, three valleys, 300 K: {N_c:.4e} cm^-3")
print(f"N_c, three valleys, 300 K: {N_c * 1e6:.4e} m^-3")
print(f"N_c from sum over box states, 300 K: {box_sum[300.0]:.4e} cm^-3")
print(f"N_c, three valleys, 600 K: "
      f"{density_formula(600.0, m_d, valleys):.4e} cm^-3")
print(f"N_c from sum over box states, 600 K: {box_sum[600.0]:.4e} cm^-3")
print(f"edge of box for these sums: {sum_length:.0f} nm")
print(f"state count: energy {count_energy} eV, box edge {count_length:.0f} nm")
print(f"one-valley states below it, counted: {counted_density:.4e} cm^-3")
print(f"one-valley states below it, formula: {formula_count:.4e} cm^-3")
print(f"model band: a = {a_lat} nm, c = {c_lat} nm, T = {T_low:.0f} K")
print(f"valley number from whole-zone sum: {valley_number:.4f}")
print(f"wrong, arithmetic mean mass: {masses.mean():.4f} m_e")
print(f"wrong, N_c from arithmetic mean: {wrong_mean:.4e} cm^-3")
print(f"wrong, excess from arithmetic mean: {100*(wrong_mean/N_c-1):.2f} %")
print(f"wrong, N_c from six full valleys: {wrong_six:.4e} cm^-3")
for n_b, depth, n_f, dev, first in fermi_rows:
    print(f"Boltzmann density n: {n_b:.1e} cm^-3")
    print(f"  n / N_c: {n_b / N_c:.4e}")
    print(f"  E_c - E_F: {depth:.4f} eV")
    print(f"  Fermi-Dirac density at this E_F: {n_f:.5e} cm^-3")
    print(f"  relative deviation from Boltzmann: {100 * dev:.4f} %")
    print(f"  first-order estimate of deviation: {100 * first:.4f} %")
print("no test failed")
```

Output:

```
masses m1, m2, m3 (m_e): 0.58 0.31 0.33
temperature: 300 K
thermal energy kT: 0.02585 eV
product of masses (m_e^3): 0.059334
square root of product (m_e^1.5): 0.24359
one-valley mass m_d: 0.3900 m_e
mass with valleys absorbed: 0.8113 m_e
N_c for one valley of mass m_e: 2.5094e+19 cm^-3
N_c for one valley of mass m_d: 6.1126e+18 cm^-3
N_c, three valleys, 300 K: 1.8338e+19 cm^-3
N_c, three valleys, 300 K: 1.8338e+25 m^-3
N_c from sum over box states, 300 K: 1.8338e+19 cm^-3
N_c, three valleys, 600 K: 5.1867e+19 cm^-3
N_c from sum over box states, 600 K: 5.1867e+19 cm^-3
edge of box for these sums: 20 nm
state count: energy 0.1 eV, box edge 200 nm
one-valley states below it, counted: 3.4982e+19 cm^-3
one-valley states below it, formula: 3.4982e+19 cm^-3
model band: a = 0.3 nm, c = 1.0 nm, T = 30 K
valley number from whole-zone sum: 3.0081
wrong, arithmetic mean mass: 0.4067 m_e
wrong, N_c from arithmetic mean: 1.9523e+19 cm^-3
wrong, excess from arithmetic mean: 6.46 %
wrong, N_c from six full valleys: 3.6675e+19 cm^-3
Boltzmann density n: 1.0e+16 cm^-3
  n / N_c: 5.4532e-04
  E_c - E_F: 0.1943 eV
  Fermi-Dirac density at this E_F: 9.99807e+15 cm^-3
  relative deviation from Boltzmann: -0.0193 %
  first-order estimate of deviation: -0.0193 %
Boltzmann density n: 1.0e+18 cm^-3
  n / N_c: 5.4532e-02
  E_c - E_F: 0.0752 eV
  Fermi-Dirac density at this E_F: 9.81273e+17 cm^-3
  relative deviation from Boltzmann: -1.8727 %
  first-order estimate of deviation: -1.9280 %
no test failed
```
